# Half-Cycle Mass Gains in Alumina Atomic Layer Deposition: verification in Python

```python
"""
Alumina atomic layer deposition from trimethylaluminium (TMA) and water.
Result under test, per mole of Al deposited in a steady cycle:
    gain_tma   = M_TMA - x*M_CH4
    gain_water = 1.5*M_H2O - (3 - x)*M_CH4
x = mean number of CH4 released in the TMA half-cycle per Al retained.
For x = 1.5 the gains are near 48 and 3 g/mol.
The formulas are compared with a random-event simulation of a surface
patch that only keeps count of atoms and of OH and CH3 groups.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants
from pyscf.data import elements

# Atom vectors in the order Al, C, H, O
weights = np.array([elements.MASSES[elements.charge(s)]
                    for s in ("Al", "C", "H", "O")])
TMA = np.array([1, 3, 9, 0])
METHANE = np.array([0, 1, 4, 0])
WATER = np.array([0, 0, 2, 1])
FILM = np.array([1, 0, 0, 1.5])
M_tma, M_ch4, M_h2o, M_film = (float(v @ weights)
                               for v in (TMA, METHANE, WATER, FILM))


def gain_tma(x):
    return M_tma - x * M_ch4


def gain_water(x):
    return 1.5 * M_h2o - (3 - x) * M_ch4


def simulate(hydroxyls, methyl_cap, condensed_fraction, cycles, seed):
    """Run saturating cycles; return Al count, x and atom changes of each."""
    rng = random.Random(seed)
    methyls = 0
    history = []
    for _ in range(cycles):
        change_a = np.zeros(4, dtype=int)
        released = 0
        while True:
            can_adsorb = methyls <= methyl_cap - 3
            can_react = hydroxyls > 0 and methyls > 0
            if not can_adsorb and not can_react:
                break
            if can_adsorb and (not can_react or rng.random() < 0.5):
                methyls += 3
                change_a += TMA
            else:
                methyls -= 1
                hydroxyls -= 1
                released += 1
                change_a -= METHANE
        change_b = np.zeros(4, dtype=int)
        while methyls > 0:
            methyls -= 1
            hydroxyls += 1
            change_b += WATER - METHANE
        pairs = round(condensed_fraction * hydroxyls / 2)
        hydroxyls -= 2 * pairs
        change_b -= pairs * WATER
        n_al = int(change_a[0])
        history.append((n_al, released / n_al, change_a, change_b))
    return history


def molar_gains(cycle):
    n_al, _, change_a, change_b = cycle
    return (float(change_a @ weights) / n_al,
            float(change_b @ weights) / n_al)


# Overall reaction from element balance alone
film_exact = sp.Matrix([1, 0, 0, sp.Rational(3, 2)])
balance = sp.Matrix.hstack(sp.Matrix(TMA.tolist()), sp.Matrix(WATER.tolist()),
                           -sp.Matrix(METHANE.tolist()), -film_exact)
null = balance.nullspace()
assert len(null) == 1
coeff = null[0] / null[0][0]
assert list(coeff) == [1, sp.Rational(3, 2), 3, 1]

# Simple exchange, starting with half of the steady hydroxyl coverage
cap = 6000
start_oh = cap // 2
plain = simulate(start_oh, cap, 0.0, 4, seed=1)
first, steady = plain[0], plain[-1]
# Tolerances: the cap is met only to within two groups out of 6000
x_first = 3 * start_oh / (start_oh + cap)
assert abs(first[1] - x_first) < 2e-3
first_a, first_b = molar_gains(first)
assert abs(first_a - gain_tma(x_first)) < 0.03
assert abs(first_b - (3 - x_first) * (M_h2o - M_ch4)) < 0.03
assert abs(first_b - gain_water(x_first)) > 1.0  # steady formula fails here
for cycle in plain[1:]:
    assert abs(cycle[1] - 1.5) < 2e-3
sim_a, sim_b = molar_gains(steady)
assert abs(sim_a - gain_tma(1.5)) < 0.03
assert abs(sim_b - gain_water(1.5)) < 0.03
assert np.allclose((steady[2] + steady[3]) / steady[0], FILM, atol=3e-3)
assert abs(steady[0] / (2 * cap / 3) - 1) < 2e-3

# Part of the new hydroxyls condenses to water
fraction = 0.2
cond = simulate(start_oh, cap, fraction, 5, seed=2)[-1]
x_cond = 3 * (1 - fraction) / (2 - fraction)
y_cond = 1.5 - x_cond
cond_a, cond_b = molar_gains(cond)
new_oh = -int(cond[3][1])  # one OH is made for each carbon lost
sim_y = (new_oh + int(cond[3][3]) * -1) / cond[0]
assert abs(cond[1] - x_cond) < 2e-3
assert abs(sim_y - y_cond) < 2e-3
assert abs(cond_a - gain_tma(x_cond)) < 0.03
assert abs(cond_b - gain_water(x_cond)) < 0.03

# Recover x from the simulated share of mass gained in the TMA half-cycle
share_cond = cond_a / (cond_a + cond_b)
x_back = (M_tma - share_cond * M_film) / M_ch4
assert abs(x_back - cond[1]) < 3e-3

# Value of x at which the water half-cycle leaves the mass unchanged
x_zero = 3 - 1.5 * M_h2o / M_ch4
assert x_zero < x_cond < 1.5 and cond_b > 0
f_more = 0.25
more = simulate(start_oh, cap, f_more, 5, seed=3)[-1]
more_b = molar_gains(more)[1]
assert more[1] < x_zero and more_b < 0

# Areal gains for a chosen methyl cap
cap_nm2 = 5.0
al_nm2 = 2 * cap_nm2 / 3
mol_cm2 = al_nm2 * 1e14 / constants.N_A
area_a = mol_cm2 * gain_tma(1.5) * 1e9
area_b = mol_cm2 * gain_water(1.5) * 1e9
patch_cm2 = cap / cap_nm2 * 1e-14
u_ng = constants.atomic_mass * 1e12
assert abs(float(steady[2] @ weights) * u_ng / patch_cm2 - area_a) < 0.05
assert abs(float(steady[3] @ weights) * u_ng / patch_cm2 - area_b) < 0.03

share = gain_tma(1.5) / M_film
print(f"Molar mass of TMA: {M_tma:.3f} g/mol")
print(f"Molar mass of CH4: {M_ch4:.3f} g/mol")
print(f"Molar mass of H2O: {M_h2o:.3f} g/mol")
print(f"Molar mass of AlO1.5: {M_film:.3f} g/mol")
print(f"H2O used per Al in a full cycle: {float(coeff[1]):.1f}")
print(f"CH4 released per Al in a full cycle: {float(coeff[2]):.1f}")
print("Steady cycle, x = 1.5")
print(f"  CH4 mass lost in TMA half-cycle: {1.5 * M_ch4:.3f} g/mol Al")
print(f"  H2O mass taken up in water half-cycle: {1.5 * M_h2o:.3f} g/mol Al")
print(f"  TMA half-cycle gain: {gain_tma(1.5):.2f} g/mol Al")
print(f"  water half-cycle gain: {gain_water(1.5):.2f} g/mol Al")
print(f"  sum of gains: {gain_tma(1.5) + gain_water(1.5):.2f} g/mol Al")
print(f"  ratio of gains: {gain_tma(1.5) / gain_water(1.5):.1f}")
print(f"  share F gained in TMA half-cycle: {share:.4f}")
print(f"  simulated x: {steady[1]:.4f}")
print(f"  simulated TMA gain: {sim_a:.2f} g/mol Al")
print(f"  simulated water gain: {sim_b:.2f} g/mol Al")
print("Areal gains, x = 1.5")
print(f"  chosen methyl cap: {cap_nm2:.1f} per nm^2")
print(f"  Al deposited per cycle: {al_nm2:.3f} per nm^2")
print(f"  Al deposited per cycle: {mol_cm2 * 1e9:.4f} nmol/cm^2")
print(f"  TMA half-cycle gain: {area_a:.2f} ng/cm^2")
print(f"  water half-cycle gain: {area_b:.2f} ng/cm^2")
print("First cycle, half of the steady OH coverage")
print(f"  x from formula: {x_first:.3f}, simulated: {first[1]:.3f}")
print(f"  simulated TMA gain: {first_a:.2f} g/mol Al")
print(f"  simulated water gain: {first_b:.2f} g/mol Al")
print(f"  steady formula for water gain: {gain_water(x_first):.2f} g/mol Al")
print("Steady cycle with condensation")
print(f"  condensed fraction of new OH: {fraction:.2f}")
print(f"  x from formula: {x_cond:.4f}, simulated: {cond[1]:.4f}")
print(f"  H2O lost by condensation per Al: {y_cond:.4f}")
print(f"  TMA half-cycle gain: {gain_tma(x_cond):.2f} g/mol Al")
print(f"  water half-cycle gain: {gain_water(x_cond):.2f} g/mol Al")
print(f"  share F from simulation: {share_cond:.4f}")
print(f"  x recovered from F: {x_back:.4f}")
print(f"x at which the water gain vanishes: {x_zero:.4f}")
print(f"Condensed fraction {f_more:.2f}: simulated x {more[1]:.4f}")
print(f"  simulated water gain: {more_b:.2f} g/mol Al")
print("checks complete")
```

Printed output:

```
Molar mass of TMA: 72.087 g/mol
Molar mass of CH4: 16.043 g/mol
Molar mass of H2O: 18.015 g/mol
Molar mass of AlO1.5: 50.980 g/mol
H2O used per Al in a full cycle: 1.5
CH4 released per Al in a full cycle: 3.0
Steady cycle, x = 1.5
  CH4 mass lost in TMA half-cycle: 24.064 g/mol Al
  H2O mass taken up in water half-cycle: 27.023 g/mol Al
  TMA half-cycle gain: 48.02 g/mol Al
  water half-cycle gain: 2.96 g/mol Al
  sum of gains: 50.98 g/mol Al
  ratio of gains: 16.2
  share F gained in TMA half-cycle: 0.9420
  simulated x: 1.5000
  simulated TMA gain: 48.02 g/mol Al
  simulated water gain: 2.96 g/mol Al
Areal gains, x = 1.5
  chosen methyl cap: 5.0 per nm^2
  Al deposited per cycle: 3.333 per nm^2
  Al deposited per cycle: 0.5535 nmol/cm^2
  TMA half-cycle gain: 26.58 ng/cm^2
  water half-cycle gain: 1.64 ng/cm^2
First cycle, half of the steady OH coverage
  x from formula: 1.000, simulated: 1.000
  simulated TMA gain: 56.04 g/mol Al
  simulated water gain: 3.94 g/mol Al
  steady formula for water gain: -5.06 g/mol Al
Steady cycle with condensation
  condensed fraction of new OH: 0.20
  x from formula: 1.3333, simulated: 1.3333
  H2O lost by condensation per Al: 0.1667
  TMA half-cycle gain: 50.70 g/mol Al
  water half-cycle gain: 0.28 g/mol Al
  share F from simulation: 0.9944
  x recovered from F: 1.3333
x at which the water gain vanishes: 1.3156
Condensed fraction 0.25: simulated x 1.2857
  simulated water gain: -0.48 g/mol Al
checks complete
```
